# Critical switching curve for arbitrary planar anisotropy

## Conventions and statement

A uniformly magnetised film has its magnetisation in the plane, at angle $\varphi$ from the $x$ axis. Energies are divided by a fixed density $E_0>0$. The reduced field is $\mathbf h=\mu_0M\mathbf H/E_0$, with $M$ the magnetisation magnitude. Define

$$\mathbf m=(\cos\varphi,\sin\varphi),\qquad \mathbf n=(-\sin\varphi,\cos\varphi),\qquad \mathbf m'=\mathbf n,\quad \mathbf n'=-\mathbf m .$$

Primes are derivatives with respect to $\varphi$. The energy is

$$e(\varphi;\mathbf h)=g(\varphi)-\mathbf h\cdot\mathbf m=g-h_x\cos\varphi-h_y\sin\varphi ,$$

with $g$ three times continuously differentiable and of period $2\pi$.

**Result.** The boundary between stable and unstable equilibria is the curve

$$\mathbf C(\varphi)=g'\mathbf n-g''\mathbf m,$$

$$h_x=-g'\sin\varphi-g''\cos\varphi,\qquad h_y=g'\cos\varphi-g''\sin\varphi .$$

The direction $\varphi$ is an equilibrium in the field $\mathbf h$ if and only if $\mathbf h$ lies on the line through $\mathbf C(\varphi)$ along $\mathbf m(\varphi)$. This line is tangent to the curve wherever $g'+g'''\neq0$. Writing $\mathbf h=\mathbf C(\varphi)+\sigma\mathbf m(\varphi)$, the equilibrium is stable for $\sigma>0$ and unstable for $\sigma<0$.

## Derivation A: curvature of the energy

**Equilibrium and curvature.** Differentiate at fixed $\mathbf h$:

$$e'=g'-\mathbf h\cdot\mathbf n,\qquad e''=g''+\mathbf h\cdot\mathbf m,\qquad e'''=g'''+\mathbf h\cdot\mathbf n .$$

An equilibrium has $e'=0$. It is a strict local minimum if $e''>0$ and a strict local maximum if $e''<0$. The boundary between the two cases is $e'=e''=0$:

$$\mathbf h\cdot\mathbf n=g',\qquad \mathbf h\cdot\mathbf m=-g''.$$

**Solution.** Since $\mathbf m,\mathbf n$ are orthonormal,

$$\mathbf h=(\mathbf h\cdot\mathbf n)\mathbf n+(\mathbf h\cdot\mathbf m)\mathbf m=g'\mathbf n-g''\mathbf m=\mathbf C(\varphi).$$

**Line of equilibria.** The condition $e'=0$ fixes $\mathbf h\cdot\mathbf n=g'$ and leaves $\mathbf h\cdot\mathbf m$ free. Hence $\mathbf h=\mathbf C+\sigma\mathbf m$, and substitution gives $e''=\sigma$. The distance from the boundary point, with its sign, is the energy curvature.

**Tangency.** The identities $e'(\varphi;\mathbf C(\varphi))=0$ and $e''(\varphi;\mathbf C(\varphi))=0$ hold for every $\varphi$. Their total derivatives are

$$e''-\mathbf n\cdot\mathbf C'=0,\qquad e'''+\mathbf m\cdot\mathbf C'=0 .$$

On the curve $e''=0$ and $e'''=g'''+g'$. Therefore

$$\mathbf n\cdot\mathbf C'=0,\qquad \mathbf m\cdot\mathbf C'=-(g'+g''') ,$$

so $\mathbf C'$ is parallel to $\mathbf m$ wherever it is nonzero.

**Crossing the curve.** Take $\varphi_0$ with $g'+g'''\neq0$ and set $\mathbf h=\mathbf C(\varphi_0)+\eta\,\mathbf n(\varphi_0)$. Because $\mathbf n(\varphi_0+\delta)\cdot\mathbf n(\varphi_0)=\cos\delta$, equilibria near $\varphi_0$ satisfy

$$\eta=q(\delta),\qquad q(\delta)=\frac{e'(\varphi_0+\delta;\mathbf C(\varphi_0))}{\cos\delta}.$$

Here $q(0)=q'(0)=0$ and $q''(0)=g'+g'''$ at $\varphi_0$. For small $\eta$ of the sign of $q''(0)$ there are two solutions near $\varphi_0$; for the opposite sign there are none. At a solution $e''=q'(\delta)\cos\delta$, and $q'$ has opposite signs at the two solutions. A minimum and a maximum thus merge and vanish when the field crosses the curve.

## Derivation B: torque and intersecting lines

**Torque as a distance.** Let the angle obey the overdamped law

$$\dot\varphi=\kappa\,\tau,\qquad \tau(\varphi;\mathbf h)=\mathbf h\cdot\mathbf n(\varphi)-g'(\varphi),\qquad \kappa>0 .$$

For each $\varphi$ let $L_\varphi$ be the line $\mathbf h\cdot\mathbf n(\varphi)=g'(\varphi)$ in the field plane. As $\mathbf n$ is a unit vector, $\tau$ is the signed distance of the field point from $L_\varphi$. Equilibrium means that the point lies on the line.

**A neighbouring line.** A point of $L_\varphi$ is $\mathbf h=g'(\varphi)\mathbf n(\varphi)+s\,\mathbf m(\varphi)$. Turn the magnetisation by a small $\delta\neq0$ and keep the field fixed. With

$$\mathbf n(\varphi+\delta)=\cos\delta\,\mathbf n(\varphi)-\sin\delta\,\mathbf m(\varphi)$$

the torque becomes

$$\tau(\varphi+\delta;\mathbf h)=g'(\varphi)\cos\delta-s\sin\delta-g'(\varphi+\delta)=(s_\delta-s)\sin\delta ,$$

$$s_\delta=\frac{g'(\varphi)\cos\delta-g'(\varphi+\delta)}{\sin\delta}.$$

The value $s=s_\delta$ marks the intersection of $L_\varphi$ with $L_{\varphi+\delta}$.

**Limit.** Numerator and denominator vanish at $\delta=0$. Their derivatives there are $-g''(\varphi)$ and $1$, so

$$\lim_{\delta\to0}s_\delta=-g''(\varphi).$$

If $s>-g''$, the torque has the sign opposite to $\delta$ for all sufficiently small $\delta\neq0$, and the angle returns to $\varphi$. If $s<-g''$, the torque has the sign of $\delta$, and the angle departs. The dividing point on $L_\varphi$ is

$$\mathbf C(\varphi)=g'\mathbf n-g''\mathbf m ,$$

the limiting intersection of neighbouring lines. With $\sigma=s+g''$ this is the stated stability rule.

**Tangency.** Differentiate the point directly:

$$\mathbf C'=g''\mathbf n-g'\mathbf m-g'''\mathbf m-g''\mathbf n=-(g'+g''')\mathbf m .$$

Since $\mathbf C(\varphi)$ lies on $L_\varphi$ and $L_\varphi$ runs along $\mathbf m$, the line is the tangent wherever $g'+g'''\neq0$.

## Application: exchange-biased permalloy model

**Energy.** Take a uniaxial term with easy axis $x$ and constant $K>0$, and a unidirectional term from a fixed bias field $\mathbf H_B$. With $K=\tfrac12E_0$ and $H_K=E_0/(\mu_0M)$,

$$g=\tfrac12\sin^2\varphi-\mathbf b\cdot\mathbf m,\qquad \mathbf h=\mathbf H/H_K,\qquad \mathbf b=\mathbf H_B/H_K .$$

The energy depends on $\mathbf h$ and $\mathbf b$ through $\mathbf f=\mathbf h+\mathbf b$ alone. The unidirectional term therefore translates the uniaxial curve by $-\mathbf b$ without changing its shape. For the uniaxial part $g'=\sin\varphi\cos\varphi$ and $g''=\cos^2\varphi-\sin^2\varphi$, which gives

$$h_x+b_x=-\cos^3\varphi,\qquad h_y+b_y=\sin^3\varphi ,$$

$$|h_x+b_x|^{2/3}+|h_y+b_y|^{2/3}=1 .$$

This is an astroid centred at $-\mathbf b$.

**Sweep along the easy axis.** Set $h_y=0$ and let $0<b_y<1$. Equilibrium requires

$$f_x=b_y\cot\varphi-\cos\varphi,\qquad \frac{df_x}{d\varphi}=\frac{\sin^3\varphi-b_y}{\sin^2\varphi},\qquad e''=\frac{b_y-\sin^3\varphi}{\sin\varphi}.$$

Let $\varphi_c=\arcsin(b_y^{1/3})$. The minima form two branches:

- $0<\varphi<\varphi_c$, which exists for $f_x>-\cos^3\varphi_c$;
- $\pi-\varphi_c<\varphi<\pi$, which exists for $f_x<\cos^3\varphi_c$.

The falling sweep leaves the first branch at $H_\downarrow$, and the rising sweep leaves the second at $H_\uparrow$:

$$H_\downarrow=-H_Kb_x-H_K\cos^3\varphi_c,\qquad H_\uparrow=-H_Kb_x+H_K\cos^3\varphi_c .$$

The loop centre is $-H_Kb_x$, and half the loop width is $H_K\cos^3\varphi_c$.

**Numbers for the model.** Assume $H_K=$ 400 A/m, $|\mathbf H_B|=$ 1200 A/m and a bias direction 10° from the easy axis. All values below belong to this model.

| Quantity | Value |
|---|---|
| $b_x$ | 2.95 |
| $b_y$ | 0.521 |
| $\varphi_c$ | 53.6° |
| $H_\downarrow$ | −1266 A/m |
| $H_\uparrow$ | −1098 A/m |
| Loop width | 167 A/m |
| Angle of the minimum reached at $H_\downarrow$ | 155° |

Both switching fields are negative. At zero applied field the first branch is therefore the sole branch of minima: the model has one remanent state.

## What each route assumes

**Common premises.** The magnetisation is uniform, of fixed magnitude and confined to the plane. The field enters through $-\mathbf h\cdot\mathbf m$, and $g$ does not depend on $\mathbf h$. In the application the bias field stays fixed during the sweep. The curve requires $g''$; the tangency statement requires $g'''$.

**Route A.** Stability means a strict local minimum of an energy. No equation of motion enters. The boundary follows from two simultaneous conditions on the energy derivatives.

**Route B.** Stability means return under $\dot\varphi=\kappa\tau$ with $\kappa>0$. No minimum test enters. The derivation uses $g'$ and its derivatives, never $g$ itself. It therefore also holds when $g'$ is replaced by a periodic torque function $G(\varphi)$ with nonzero mean, for which no single-valued energy on the circle exists. The curve is then $\mathbf C=G\mathbf n-G'\mathbf m$.